# Commuting transfer matrices and the Bethe equations of the XXZ chain

Q: A ring of $N$ interacting spins has a $2^N$-dimensional state space. You claim that a $4\times4$ matrix helps to diagonalize its Hamiltonian. Which matrix, and what is special about it?

A: The six-vertex matrix. It acts on two spins 1/2, in the basis $\uparrow\uparrow,\uparrow\downarrow,\downarrow\uparrow,\downarrow\downarrow$, as

$$R(u)=\begin{pmatrix}a&0&0&0\\0&b&c&0\\0&c&b&0\\0&0&0&a\end{pmatrix},\qquad a(u)=\sinh(u+\eta),\quad b(u)=\sinh u,\quad c=\sinh\eta\equiv s .$$

The spectral parameter $u$ and the fixed number $\eta$ may be complex, with $s\neq0$. With subscripts naming the spins acted on, its special property is the Yang-Baxter equation

$$R_{12}(u-v)R_{13}(u)R_{23}(v)=R_{23}(v)R_{13}(u)R_{12}(u-v).$$

Q: That is an $8\times8$ matrix equation. I want a proof.

A: $R$ conserves the number of down spins and is unchanged when all spins are flipped. With no down spin both sides are the same product of three $a$'s. With one down spin there is a $3\times3$ block, and flipping gives the remaining sectors. Let unprimed, primed and doubly primed weights have arguments $u-v$, $u$, $v$. Ordering the basis by the position of the down spin, the left side is

$$L=\begin{pmatrix}b&s&0\\s&b&0\\0&0&a\end{pmatrix}\begin{pmatrix}b'&0&s\\0&a'&0\\s&0&b'\end{pmatrix}\begin{pmatrix}a''&0&0\\0&b''&s\\0&s&b''\end{pmatrix}.$$

Each factor is symmetric, so the right side, with the order reversed, is $L^T$. We need $L_{12}=L_{21}$, $L_{13}=L_{31}$, $L_{23}=L_{32}$. Multiplying out and dividing by $s$ gives

$$a'b''+bs=b'a'',\qquad sa'+bb''=aa'',\qquad ba'+sb''=ab'.$$

Use $2\sinh p\sinh q=\cosh(p+q)-\cosh(p-q)$. Twice the left sides are

$$\cosh(u+v+\eta)-\cosh(u-v+\eta)+\cosh(u-v+\eta)-\cosh(u-v-\eta),$$
$$\cosh(u+2\eta)-\cosh u+\cosh u-\cosh(u-2v),$$
$$\cosh(2u-v+\eta)-\cosh(v+\eta)+\cosh(v+\eta)-\cosh(v-\eta).$$

The middle terms cancel in each line. What remains is twice $b'a''$, $aa''$ and $ab'$ respectively, by the same rule.

Q: This concerns three spins. How does it reach a ring of $N$?

A: Introduce an auxiliary spin $a$ and let it meet every site in turn:

$$T_a(u)=R_{a1}(u)R_{a2}(u)\cdots R_{aN}(u)=\begin{pmatrix}A(u)&B(u)\\C(u)&D(u)\end{pmatrix}.$$

The $2\times2$ matrix refers to the auxiliary spin; its entries are operators on the ring. Take a second auxiliary spin $b$. Factors $R_{aj}$ and $R_{bk}$ with $j\ne k$ share no spin and commute, so

$$T_a(u)T_b(v)=[R_{a1}(u)R_{b1}(v)]\cdots[R_{aN}(u)R_{bN}(v)].$$

Put $R_{ab}(u-v)$ on the left. The Yang-Baxter equation carries it through one bracket at a time, reversing the order inside each. Regrouping gives

$$R_{ab}(u-v)T_a(u)T_b(v)=T_b(v)T_a(u)R_{ab}(u-v).\tag{1}$$

Q: Where are the commuting operators?

A: Define the transfer matrix $t(u)=\mathrm{tr}_aT_a(u)=A(u)+D(u)$. If $R_{ab}$ is invertible, (1) reads $T_aT_b=R_{ab}^{-1}T_bT_aR_{ab}$. Trace over both auxiliary spins. The entries of $R_{ab}$ are numbers, so it may be moved cyclically and cancels its inverse. Hence

$$t(u)t(v)=t(v)t(u).\tag{2}$$

Q: And if $R_{ab}$ is not invertible?

A: With $x=u-v$, $\det R=a^2(b^2-s^2)$, and $b^2-s^2=\tfrac12(\cosh2x-\cosh2\eta)=\sinh(x+\eta)\sinh(x-\eta)$. For fixed $v$ the determinant vanishes at isolated $u$. The commutator is continuous in $u$, so it vanishes there too.

The proof assumes that both transfer matrices have the same $\eta$, since all three factors in the Yang-Baxter equation share it. It also covers $-\eta$, because the matrix $R$ built with $-\eta$ at argument $u$ is minus the matrix built with $\eta$ at argument $-u$. When the values of $\cosh\eta$ differ, commutation can fail. For six sites and one pair of spectral parameters, transfer matrices with $\cosh\eta=2$ and $\cosh\eta=3$ have a commutator of norm 0.16 relative to their product.

Q: So far there is a family of commuting matrices, but no physics. Where is a local Hamiltonian?

A: At $u=0$, $R(0)=sP$, where $P$ exchanges two spins. Then $t(0)=s^N\,\mathrm{tr}_a(P_{a1}\cdots P_{aN})$. Moving $P_{a1}$ to the right with $P_{a1}P_{aj}=P_{1j}P_{a1}$, and using $\mathrm{tr}_aP_{a1}=1$, gives

$$t(0)=s^NU,\quad U=P_{12}P_{13}\cdots P_{1N},\quad U|s_1,s_2,\ldots,s_N\rangle=|s_2,\ldots,s_N,s_1\rangle .$$

So $t(0)$ is a translation by one site. Its first derivative disturbs one exchange. Let $h=PR'(0)$, so that $R'(0)=Ph$. Take $N\ge3$. For $j<N$ the disturbed term is

$$P_{a1}\cdots P_{aj}h_{aj}P_{a,j+1}\cdots P_{aN}=P_{a1}\cdots P_{aN}\,h_{j,j+1},$$

because $h_{aj}P_{a,j+1}=P_{a,j+1}h_{j+1,j}$, $h$ is symmetric under exchange of its spins, and later factors do not touch sites $j,j+1$. The trace gives $Uh_{j,j+1}$.

Q: For $j=N$ there is no factor to the right.

A: Then go left. Since $P_{aN}h_{aN}=h_{aN}P_{aN}$ and $P_{a,N-1}h_{aN}=h_{N-1,N}P_{a,N-1}$, the trace is $h_{N-1,N}U$. The operator $U$ moves the content of site $j$ to site $j-1$, so $U^{-1}h_{N-1,N}U=h_{N,1}$, and the term equals $Uh_{N,1}$. This is the bond that closes the ring. With $h_{N,N+1}\equiv h_{N,1}$,

$$t'(0)=s^{N-1}U\sum_jh_{j,j+1},\qquad s\,t(0)^{-1}t'(0)=\sum_jh_{j,j+1}.$$

Now $R'(0)=\mathrm{diag}(\Delta,1,1,\Delta)$ with $\Delta=\cosh\eta$. Thus $h$ multiplies parallel spins by $\Delta$ and exchanges antiparallel ones with amplitude 1:

$$h=\tfrac12(\sigma^x\sigma^x+\sigma^y\sigma^y)+\tfrac12\Delta(1+\sigma^z\sigma^z).$$

With $S=\sigma/2$, the sum of $h$ is twice the XXZ sum plus $N\Delta/2$. Therefore

$$H=J\sum_j(S^x_jS^x_{j+1}+S^y_jS^y_{j+1}+\Delta S^z_jS^z_{j+1})=\frac J2\left[s\,t(0)^{-1}t'(0)-\frac{N\Delta}{2}\right].\tag{3}$$

This is the logarithmic derivative; no ordering ambiguity arises, because $t(0)$ and $t'(0)$ commute by (2). Differentiating (2) also shows that $H$ commutes with every $t(u)$. Real $\eta\ne0$ gives $\Delta>1$, and $\eta=i\gamma$ with $0<\gamma<\pi$ gives $|\Delta|<1$.

Q: Commuting with $H$ does not produce eigenvectors. How do you build one?

A: Start from the all-up state $|0\rangle$. Written as a matrix in the auxiliary spin and applied to an up spin at site $j$, one factor is

$$R_{aj}(u)\;\to\;\begin{pmatrix}a(u)&s\,\sigma_j^-\\0&b(u)\end{pmatrix}.$$

The lower-left entry would raise a spin that is already up. A product of upper triangular matrices is upper triangular, so

$$A(u)|0\rangle=a(u)^N|0\rangle,\quad D(u)|0\rangle=b(u)^N|0\rangle,\quad C(u)|0\rangle=0 .$$

The entry $B$ lowers one spin. Try $|v_1\ldots v_M\rangle=B(v_1)\cdots B(v_M)|0\rangle$, which has $M$ down spins.

Q: Then $A+D$ must be moved past the $B$'s. What are the rules?

A: They are components of (1). With row $ij$ and column $kl$ in the auxiliary spins,

$$\sum_{mn}R_{ij,mn}T_{mk}(u)T_{nl}(v)=\sum_{mn}T_{jn}(v)T_{im}(u)R_{mn,kl}.$$

With all weights at $u-v$, the components $(11,22)$, $(11,21)$ and $(21,22)$ are

$$aB(u)B(v)=aB(v)B(u),$$
$$aB(u)A(v)=sB(v)A(u)+bA(v)B(u),$$
$$bD(u)B(v)+sB(u)D(v)=aB(v)D(u).$$

The first says that the $B$'s commute, with continuity covering $a=0$. In the second, interchange $u$ and $v$. Define $f(x)=\sinh(x+\eta)/\sinh x$ and $g(x)=s/\sinh x$. Solving for the products with $B$ on the right,

$$A(u)B(v)=f(v-u)B(v)A(u)-g(v-u)B(u)A(v),\tag{4}$$
$$D(u)B(v)=f(u-v)B(v)D(u)-g(u-v)B(u)D(v).\tag{5}$$

The first term of each keeps the argument of $B$. The second exchanges arguments and produces a vector we do not want.

Q: With $M$ factors, repeated use makes $2^M$ terms. Surely you cannot find their coefficients by inspecting one ordering and invoking symmetry: the vectors might be linearly dependent.

A: That objection is met by induction. The claim, for roots distinct modulo $i\pi$, is

$$A(u)\prod_kB(v_k)|0\rangle=a(u)^N\prod_kf(v_k-u)\prod_kB(v_k)|0\rangle$$
$$\qquad-\sum_jg(v_j-u)\,a(v_j)^N\prod_{k\ne j}f(v_k-v_j)\;B(u)\prod_{k\ne j}B(v_k)|0\rangle.\tag{6}$$

It holds for $M=0$. Assume it for $M$ roots and put $B(v_0)$ on the left. By (4), $A(u)B(v_0)$ yields $f(v_0-u)B(v_0)A(u)$ and $-g(v_0-u)B(u)A(v_0)$; apply (6) to the $A$ in each. The wanted term acquires $f(v_0-u)$, as required. The vector with $v_0$ replaced by $u$ arises once, with coefficient $-g(v_0-u)a(v_0)^N\prod_kf(v_k-v_0)$, also as required.

The vector with $v_j$ replaced by $u$, for $j\ge1$, arises twice. Apart from the common factor $a(v_j)^N\prod_{k\ne j,0}f(v_k-v_j)$, its coefficient is

$$-\left[f(v_0-u)g(v_j-u)-g(v_0-u)g(v_j-v_0)\right].$$

The claim requires this to be $-g(v_j-u)f(v_0-v_j)$. With $p=v_0$ and $q=v_j$, we must show

$$g(q-u)\,[f(p-u)-f(p-q)]=g(p-u)\,g(q-p).$$

Since $f(x)=\Delta+s\coth x$ and $\coth\alpha-\coth\beta=\sinh(\beta-\alpha)/(\sinh\alpha\sinh\beta)$, the left side is

$$\frac{s}{\sinh(q-u)}\,\frac{s\,\sinh(u-q)}{\sinh(p-u)\sinh(p-q)}=\frac{s^2}{\sinh(p-u)\sinh(q-p)},$$

which is the right side. No linear independence was used.

For $D$, replace $a^N$ by $b^N$ and reverse every difference in $f$ and $g$. The identity survives, since it holds for all $u,p,q$ and hence for their negatives.

Q: Now add the two. What must cancel?

A: Because $g$ is odd, $-g(v_j-u)=g(u-v_j)$. The $D$ contribution carries $-g(u-v_j)$. The vector with $v_j$ replaced by $u$ therefore has total coefficient

$$g(u-v_j)\Big[a(v_j)^N\prod_{k\ne j}f(v_k-v_j)-b(v_j)^N\prod_{k\ne j}f(v_j-v_k)\Big].$$

The bracket does not contain $u$. One condition per root thus removes the unwanted terms for every $u$ at once. Divide by $b(v_j)^N$ and the first product, using

$$\frac{f(x)}{f(-x)}=\frac{\sinh(x+\eta)}{\sinh x}\,\frac{-\sinh x}{-\sinh(x-\eta)}=\frac{\sinh(x+\eta)}{\sinh(x-\eta)}.$$

The conditions become the Bethe equations

$$\left[\frac{\sinh(v_j+\eta)}{\sinh v_j}\right]^N=\prod_{k\ne j}\frac{\sinh(v_j-v_k+\eta)}{\sinh(v_j-v_k-\eta)},\qquad j=1,\ldots,M.\tag{7}$$

What remains is $t(u)|v_1\ldots v_M\rangle=\Lambda(u)|v_1\ldots v_M\rangle$ with

$$\Lambda(u)=a(u)^N\prod_kf(v_k-u)+b(u)^N\prod_kf(u-v_k).\tag{8}$$

At $u=v_j$ the eigenvalue is defined by continuity.

Q: Does every solution of (7) give an eigenvector, and does every eigenvector come from one?

A: I have shown less. Finite roots, distinct modulo $i\pi$, with $a(v_j)b(v_j)\neq0$ and finite right sides in (7), give an eigenvector provided the constructed vector is not zero. Completeness is not proved here. Coincident roots put poles into the derivation, and roots at $v=0$ or $v=-\eta$ need a limiting treatment. So do the points $s=0$, where $\Delta=\pm1$; $\Delta=1$ is the isotropic chain.

Q: What energy follows, and what do the roots mean?

A: By (3) we need $\Lambda'(0)/\Lambda(0)$. The second term of (8) has a zero of order $N$ at $u=0$ and drops out. The first gives

$$s\frac{\Lambda'(0)}{\Lambda(0)}=N\Delta+s\sum_k[\coth v_k-\coth(v_k+\eta)]=N\Delta+\sum_k\frac{s^2}{\sinh v_k\sinh(v_k+\eta)}.$$

Define $e^{ik_j}=a(v_j)/b(v_j)$; $k_j$ may be complex. Since $a=b\Delta+s\cosh v$,

$$a^2+b^2-2ab\Delta=(a-b\Delta)^2+b^2(1-\Delta^2)=s^2(\cosh^2v-\sinh^2v)=s^2 .$$

Dividing by $2ab$ gives $s^2/(2ab)=\cos k-\Delta$. Inserting this in (3),

$$E=\frac{JN\Delta}{4}+J\sum_{j=1}^M(\cos k_j-\Delta).\tag{9}$$

The eigenvalue of $U$ is $\Lambda(0)/s^N=\prod_je^{ik_j}$.

For $M=1$ the triangular product gives $B(v)|0\rangle=\sum_na^{n-1}s\,b^{N-n}|n\rangle$, proportional to $\sum_ne^{ikn}|n\rangle$, where $n$ is the position of the down spin. This is a plane wave, and (7) becomes $e^{ikN}=1$. The term $-J\Delta$ is the energy change on turning two parallel bonds antiparallel, each going from $J\Delta/4$ to $-J\Delta/4$; $J\cos k$ comes from hopping. For several down spins, the right side of (7) corrects free quantization by a product of factors, each depending on two roots.

Q: Show me numbers that could have gone wrong.

A: Take $N=6$, $M=3$, $\Delta=2$, $J=1$, so $\eta=1.316958$. Seek roots $v=-\eta/2+ix$ with $x=-x_1,0,x_1$. Expanding the hyperbolic sines,

$$\frac{a}{b}=\frac{\sinh(\eta/2)\cos x+i\cosh(\eta/2)\sin x}{-\sinh(\eta/2)\cos x+i\cosh(\eta/2)\sin x}=-e^{i\theta_1(x)},$$

where $\theta_n(x)=2\arctan[\coth(n\eta/2)\tan x]$, continued smoothly through $x=\pi/2$. Replacing $\eta/2$ by $\eta$ shows that each factor on the right of (7) is $-e^{i\theta_2(x_j-x_k)}$. Six minus signs on the left and two on the right both multiply to $+1$. The middle root satisfies its equation because $\theta_2$ is odd, and the two outer equations are equivalent for the same reason. Taking the logarithm with branch integer 1 leaves

$$6\,\theta_1(x_1)=2\pi+\theta_2(x_1)+\theta_2(2x_1).$$

The solution is $x_1=0.555430$. There $\theta_1(x_1)=1.642973$, so the left side is 9.85784. The right side is $6.28319+1.24357+2.33108=9.85784$.

The momenta $k=\pi+\theta_1(x)$ are 1.49862, $\pi$ and 4.78457. Their contributions $\cos k-2$ are $-1.927886$, $-3$ and $-1.927886$. The all-up energy is $6\cdot2/4=3$, hence

$$E=3-3-2(1.927886)=-3.85577 .$$

In units of $J$, this is the lowest eigenvalue found by diagonalizing the full $64\times64$ Hamiltonian; the next is $-3.44949$. The Bethe vector has overlap 1 with the ground state to the ten decimals printed. The momenta add to $3\pi$, so translation by one site multiplies this state by $-1$.

Q: Perhaps any similar roots would have done nearly as well.

A: Move the outer roots outward by ten per cent, $x_1\to1.1\,x_1$. The mean energy rises to $-3.75601$, a change of about 0.10. The energy spread $\|(H-\langle H\rangle)\psi\|$ of the normalized vector, zero to rounding for the true roots, becomes 0.479. The vector is no longer an eigenvector, because the unwanted terms have returned. The numerical check also tests the full expansion, unwanted terms included, for three arbitrary complex roots at $\Delta=2$ and $\Delta=0.5$.

## Table of computed values

```
Yang-Baxter equation: nonzero entries of the difference = 0
largest relative error, RTT relation = 4.4e-16
largest relative commutator, same eta = 4.7e-16
relative commutator, Delta=2 with Delta=3 = 1.597e-01
largest relative error, H from t(u) = 8.0e-16
largest relative error, off-shell action = 9.1e-15
sites N = 6, down spins M = 3
J = 1.0 (energy unit), Delta = 2.0
eta = 1.31695790, sinh(eta) = 1.73205081
one down spin: k = 1.047198 rad, E = 1.500000 J
outer root x1 = 0.55542970 rad
theta1(x1) = 1.64297272 rad
theta2(x1) = 1.24357138 rad
theta2(2 x1) = 2.33107965 rad
Bethe equation at x1, left side = -0.90768655 -0.41964881 i
Bethe equation at x1, right side = -0.90768655 -0.41964881 i
x = -0.555430 rad: k = 1.498620 rad, energy part = -1.92788625 J
x = +0.000000 rad: k = 3.141593 rad, energy part = -3.00000000 J
x = +0.555430 rad: k = 4.784565 rad, energy part = -1.92788625 J
translation eigenvalue (real part) = -1.000000
energy of all-up state = 3.000000 J
Bethe energy = -3.85577251 J
lowest energy by diagonalization = -3.85577251 J
next energy by diagonalization = -3.44948974 J
overlap of Bethe vector and ground state = 1.0000000000
Lambda(u=0.4), formula = -14.17940244
Lambda(u=0.4), <psi|t|psi> = -14.17940244
energy spread, true roots = 2.3e-15 J
outer roots moved by 10%: mean energy = -3.75601033 J
outer roots moved by 10%: energy spread = 0.478790 J
```
